# Why closely spaced Coulomb traps make Poole-Frenkel barrier lowering linear in field: a numerical check

```python
"""Coulomb-trap barrier: square-root versus linear lowering by a field.

Result under test: for an electron passing from one trap to an equal empty
trap at distance s along the force, the barrier is
    B(F) = I - 3 c/s - F s/2 + F^2 s^3/(64 c) + O(F^4),
when f = F s^2/(16 c) is small; for large f it becomes I - 2 sqrt(c F).
Symbols: I isolated trap depth (eV), F force on the electron (eV/angstrom),
c = e^2/(4 pi eps0 kappa) (eV angstrom), kappa relative permittivity.
Barriers are found by direct maximization of the potential energy.
The model is classical over-barrier motion between point Coulomb centres.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq, minimize_scalar

kappa = 2.5
depth = 2.0
temperature = 300.0
close = 20.0
wide = 200.0
forces = [0.005, 0.01, 0.02, 0.04]

coul = const.e / (4 * np.pi * const.epsilon_0 * kappa) * 1e10
kT = const.k * temperature / const.e
to_MV_cm = 1e10 / 1e8  # eV/angstrom per elementary charge to MV/cm


def ridge(force, centres, far):
    """Highest point on the line x > 0 leaving the trap at x = 0."""
    def energy(x):
        return -coul * sum(q / abs(x - p) for p, q in centres) - force * x
    found = minimize_scalar(lambda u: -energy(np.exp(u)),
                            bounds=(np.log(0.1), np.log(far)),
                            method="bounded", options={"xatol": 1e-10})
    x = np.exp(found.x)
    return x, energy(x)


def barrier(force, neighbours, far):
    """Saddle position and barrier from the level of the trap at x = 0."""
    x, top = ridge(force, [(0.0, 1.0)] + neighbours, far)
    level = -depth - coul * sum(q / abs(p) for p, q in neighbours)
    return x, top - level


def pair(force, s, charge=1.0):
    return barrier(force, [(s, charge)], s - 0.1)


def isolated(force):
    return barrier(force, [], 1e5)


def outer(force, s):
    """Escape down-field from the second trap, the first one being empty."""
    return barrier(force, [(-s, 1.0)], 1e5)


def reduced_force(force, s):
    return force * s**2 / (16 * coul)


# Isolated trap: position and lowering of the barrier
for F in forces:
    x, B = isolated(F)
    assert abs(x - np.sqrt(coul / F)) < 1e-4
    assert abs(B - (depth - 2 * np.sqrt(coul * F))) < 1e-9

# For a force along the trap axis, the barrier falls at a rate per unit force
# equal to the saddle distance
step = 1e-5
for system in (isolated, lambda F: pair(F, close), lambda F: pair(F, wide),
               lambda F: outer(F, close)):
    for F in (0.01, 0.04):
        slope = -(system(F + step)[1] - system(F - step)[1]) / (2 * step)
        assert abs(slope - system(F)[0]) < 1e-3

# Zero-field saddle and barrier of the pair
x0, B0 = pair(0.0, close)
assert abs(x0 - close / 2) < 1e-4
assert abs(B0 - (depth - 3 * coul / close)) < 1e-9

# Saddle equation, and bounds on the lowering from weak to strong force
for s in (close, wide):
    zero_barrier = pair(0.0, s)[1]
    for F in forces:
        f = reduced_force(F, s)
        t = brentq(lambda y: y + f * (1 - y * y)**2, -1, 0, xtol=1e-14)
        x, B = pair(F, s)
        assert abs(x - s / 2 * (1 + t)) < 1e-3
        lowering = zero_barrier - B
        assert F * s / 2 * (1 - f / 2) < lowering < F * s / 2

# Series: the remainder after the quadratic term is f^4 (next term -3 f^6)
f = 0.1
F = f * 16 * coul / close**2
scaled = (B0 - pair(F, close)[1]) / (4 * coul / close)
series_ratio = (scaled - 2 * f + f**2) / f**4
assert abs(series_ratio - 1) < 0.05
t_small = 2 * pair(F, close)[0] / close - 1
assert abs(t_small - (-f + 2 * f**3)) < 10 * f**5

# Wide pair returns to the isolated barrier, including its intercept
for F in (0.01, 0.02, 0.04):
    assert 0 < isolated(F)[1] - pair(F, wide)[1] < 0.005

# Fourfold force: a pinned saddle stays, a free one halves its distance
ratio_close = pair(0.04, close)[0] / pair(0.01, close)[0]
ratio_wide = pair(0.04, wide)[0] / pair(0.01, wide)[0]
ratio_free = isolated(0.04)[0] / isolated(0.01)[0]
ratio_outer = outer(0.04, close)[0] / outer(0.01, close)[0]
assert ratio_close > 0.85
assert abs(ratio_wide - 0.5) < 0.02
assert abs(ratio_free - 0.5) < 1e-5
assert ratio_outer < 0.55

# Doubly charged neighbour: linear at low force, but slope is not s/2
slope_double = -(pair(step, close, 2.0)[1]
                 - pair(-step, close, 2.0)[1]) / (2 * step)
assert abs(slope_double - close / (1 + np.sqrt(2))) < 1e-4


def tilted_top(force, angle, s):
    """Pass energy: least across the pair axis, greatest along it."""
    along, across = force * np.cos(angle), force * np.sin(angle)

    def lowest_across(z):
        def energy(r):
            return (-coul / np.hypot(z, r) - coul / np.hypot(s - z, r)
                    - along * z - across * r)
        return minimize_scalar(energy, bounds=(-s / 4, s / 4),
                               method="bounded",
                               options={"xatol": 1e-10}).fun
    return -minimize_scalar(lambda z: -lowest_across(z),
                            bounds=(0.3 * s, 0.7 * s), method="bounded",
                            options={"xatol": 1e-9}).fun


# Oblique field: first- and second-order change of the pass energy
F = 0.005
for degrees in (0, 30, 60, 90):
    a = np.radians(degrees)
    change = tilted_top(F, a, close) + 4 * coul / close
    second = change + F * close * np.cos(a) / 2
    predicted = (F**2 * close**3 / (64 * coul)
                 * (np.cos(a)**2 - 2 * np.sin(a)**2))
    assert abs(second - predicted) < 0.02 * abs(predicted)

# Backward hop is the forward hop in the reversed field
for F in forces:
    assert abs(pair(-F, close)[1] - pair(F, close)[1] - F * close) < 1e-9

# Net hopping rate over the attempt rate, against the hyperbolic-sine law
F_rate = 0.005
net = (np.exp(-pair(F_rate, close)[1] / kT)
       - np.exp(-pair(-F_rate, close)[1] / kT))
sinh_law = 2 * np.exp(-B0 / kT) * np.sinh(F_rate * close / (2 * kT))
assert abs(net / sinh_law - 1) < 0.03

# Force at which the quadratic term equals kT: the forward rate is about 1/e
# of the linear-law rate
F_T = 8 * np.sqrt(kT * coul / close**3)
rate_ratio = np.exp(-(pair(F_T, close)[1] - B0 + F_T * close / 2) / kT)
assert abs(rate_ratio * np.e - 1) < 0.03  # fourth-order term gives 2 percent

# Outer barrier of an isolated pair: low-force law and order of barriers
F = 1e-5
outer_law = (depth + coul / close - 2 * np.sqrt(2 * coul * F)
             + F * close / 2)
assert abs(outer(F, close)[1] - outer_law) < 1e-5
for F in forces:
    assert outer(F, close)[1] > pair(F, close)[1]

print(f"relative permittivity: {kappa:.1f}")
print(f"isolated trap depth I: {depth:.3f} eV")
print(f"temperature: {temperature:.0f} K; kT: {kT:.5f} eV")
print(f"Coulomb constant c: {coul:.4f} eV angstrom")
print(f"close, wide spacing: {close:.0f}, {wide:.0f} angstrom")
print(f"close pair, neighbour level shift c/s: {coul / close:.4f} eV")
print(f"close pair, zero-force top: {-4 * coul / close:.4f} eV")
print(f"close pair, zero-force barrier: {B0:.4f} eV")
print(f"wide pair, zero-force barrier: {pair(0.0, wide)[1]:.4f} eV")
for s, name in ((close, "close"), (wide, "wide")):
    Fx = 16 * coul / s**2
    print(f"{name} pair, force at f=1: {Fx:.5f} eV/angstrom"
          f" = {Fx * to_MV_cm:.3f} MV/cm")
for F in forces:
    xc, Bc = pair(F, close)
    xw, Bw = pair(F, wide)
    xi, Bi = isolated(F)
    print(f"-- force {F:.3f} eV/angstrom; f close, wide: "
          f"{reduced_force(F, close):.4f}, {reduced_force(F, wide):.3f}")
    print(f"saddle close, wide, isolated: {xc:.3f}, {xw:.3f}, "
          f"{xi:.3f} angstrom")
    print(f"barrier close, wide, isolated: {Bc:.4f}, {Bw:.4f}, {Bi:.4f} eV")
    print(f"close pair: lowering {B0 - Bc:.4f} eV; "
          f"linear law {F * close / 2:.4f} eV")
    print(f"close pair, quadratic term: "
          f"{F**2 * close**3 / (64 * coul):.5f} eV")
    print(f"outer barrier of isolated close pair: "
          f"{outer(F, close)[1]:.4f} eV")
print("-- saddle distance at 0.04 over that at 0.01 eV/angstrom")
print(f"close pair: {ratio_close:.3f}; wide pair: {ratio_wide:.3f}")
print(f"isolated trap: {ratio_free:.3f}; outer saddle: {ratio_outer:.3f}")
print(f"low-force slope, neighbour charge 2: {slope_double:.3f} angstrom")
print(f"net rate over sinh law at {F_rate:.3f} eV/angstrom: "
      f"{net / sinh_law:.4f}")
print(f"force F_T (quadratic term = kT): {F_T:.5f} eV/angstrom"
      f" = {F_T * to_MV_cm:.3f} MV/cm")
print(f"forward rate over linear-law rate at F_T: {rate_ratio:.3f}")
print(f"series remainder over f^4 at f=0.1: {series_ratio:.3f}")
print("all good")
```

Output:

```
relative permittivity: 2.5
isolated trap depth I: 2.000 eV
temperature: 300 K; kT: 0.02585 eV
Coulomb constant c: 5.7599 eV angstrom
close, wide spacing: 20, 200 angstrom
close pair, neighbour level shift c/s: 0.2880 eV
close pair, zero-force top: -1.1520 eV
close pair, zero-force barrier: 1.1360 eV
wide pair, zero-force barrier: 1.9136 eV
close pair, force at f=1: 0.23039 eV/angstrom = 23.039 MV/cm
wide pair, force at f=1: 0.00230 eV/angstrom = 0.230 MV/cm
-- force 0.005 eV/angstrom; f close, wide: 0.0217, 2.170
saddle close, wide, isolated: 9.783, 33.259, 33.941 angstrom
barrier close, wide, isolated: 1.0866, 1.6548, 1.6606 eV
close pair: lowering 0.0495 eV; linear law 0.0500 eV
close pair, quadratic term: 0.00054 eV
outer barrier of isolated close pair: 1.8481 eV
-- force 0.010 eV/angstrom; f close, wide: 0.0434, 4.340
saddle close, wide, isolated: 9.568, 23.780, 24.000 angstrom
barrier close, wide, isolated: 1.0382, 1.5161, 1.5200 eV
close pair: lowering 0.0978 eV; linear law 0.1000 eV
close pair, quadratic term: 0.00217 eV
outer barrier of isolated close pair: 1.6823 eV
-- force 0.020 eV/angstrom; f close, wide: 0.0868, 8.681
saddle close, wide, isolated: 9.145, 16.898, 16.970 angstrom
barrier close, wide, isolated: 0.9446, 1.3185, 1.3212 eV
close pair: lowering 0.1914 eV; linear law 0.2000 eV
close pair, quadratic term: 0.00868 eV
outer barrier of isolated close pair: 1.4572 eV
-- force 0.040 eV/angstrom; f close, wide: 0.1736, 17.362
saddle close, wide, isolated: 8.356, 11.975, 12.000 angstrom
barrier close, wide, isolated: 0.7698, 1.0382, 1.0400 eV
close pair: lowering 0.3662 eV; linear law 0.4000 eV
close pair, quadratic term: 0.03472 eV
outer barrier of isolated close pair: 1.1504 eV
-- saddle distance at 0.04 over that at 0.01 eV/angstrom
close pair: 0.873; wide pair: 0.504
isolated trap: 0.500; outer saddle: 0.464
low-force slope, neighbour charge 2: 8.284 angstrom
net rate over sinh law at 0.005 eV/angstrom: 0.9792
force F_T (quadratic term = kT): 0.03451 eV/angstrom = 3.451 MV/cm
forward rate over linear-law rate at F_T: 0.376
series remainder over f^4 at f=0.1: 0.971
all good
```
